# Trap Conductance from Capacitance Dispersion by the Kramers–Kronig Relations: a numerical check

```python
# RESULT UNDER TEST: for a causal linear admittance Y = G + i w C with a broad
# distribution of trap time constants, L = G/w is close to -(pi/2) dC/d(ln w).
# Exact parent: L(x) = -(1/pi) Int C'(x+u) ln coth|u/2| du, with x = ln w.
# Complex capacitance: Cstar = C - i L.  sigma: standard deviation of ln(tau).
# Example: tunnelling traps in an oxide, tau(z) = TAU0 exp(2 kappa z),
# density N(z) = N0 exp(-z/LAM).  Units: nm, eV, s, uF/cm2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

pi = np.pi


def estimate(cstar, x, h=0.01):
    """-(pi/2) dC/dln(w) by central difference of the real part."""
    return -(pi / 2) * (cstar(x + h).real - cstar(x - h).real) / (2 * h)


# ---- Kramers-Kronig integral for two relaxations plus a constant ----
def two_traps(w):
    return 0.8 + 1.0 / (1 + 1j * w) + 0.6 / (1 + 5j * w)


w0, cut = 0.7, 10.0
near = quad(lambda v: two_traps(v).real / (v + w0), 0, cut,
            weight='cauchy', wvar=w0)[0]
far = quad(lambda v: two_traps(v).real / (v * v - w0 * w0), cut, np.inf)[0]
kk_loss = -(2 * w0 / pi) * (near + far)
direct_loss = -two_traps(w0).imag
assert abs(kk_loss - direct_loss) < 1e-6


# ---- moments of the logarithmic kernel ----
def kernel(u):
    return -np.log(np.tanh(u / 2))


def moment(p):
    a = quad(lambda u: u**p * kernel(u), 0, 1, limit=200)[0]
    b = quad(lambda u: u**p * kernel(u), 1, 35, limit=200)[0]
    return 2 * (a + b)


area, second = moment(0), moment(2)
assert abs(area - pi**2 / 2) < 1e-7
assert abs(second - pi**4 / 12) < 1e-7


# ---- Gaussian distributions of ln(tau), unit total strength ----
def gaussian_response(sigma):
    if sigma == 0:
        s, g = np.array([0.0]), np.array([1.0])
    else:
        s = np.arange(-8 * sigma, 8 * sigma + 0.025, 0.05)
        g = np.exp(-s**2 / (2 * sigma**2))
        g = g / g.sum()

    def cstar(x):
        x = np.atleast_1d(x)
        return (g / (1 + 1j * np.exp(x[:, None] + s))).sum(axis=1)
    return cstar


def peak_ratio(sigma):
    f = gaussian_response(sigma)
    return (estimate(f, np.array([0.0])) / -f(0.0).imag)[0]


sigmas = [0, 1, 2, 3, 4, 6, 12]
ratios = [peak_ratio(s) for s in sigmas]
assert abs(ratios[0] - pi / 2) < 1e-3
assert all(a > b for a, b in zip(ratios, ratios[1:]))
# the next term of the expansion is about 2 percent of the first at sigma=12
assert abs((ratios[-1] - 1) * 12**2 / (pi**2 / 12) - 1) < 0.03
single = gaussian_response(0)
wing = (estimate(single, np.array([np.log(0.1)]))
        / -single(np.log(0.1)).imag)[0]
assert abs(wing - pi * 0.1 / 1.01) < 1e-3

# rigorous error bound, whole frequency axis
bounds = []
for s in (0, 1, 3):
    f = gaussian_response(s)
    xs = np.arange(-15, 15, 0.05)
    c3 = f(xs).real
    for _ in range(3):
        c3 = np.gradient(c3, 0.05)
    err = np.max(np.abs(-f(xs).imag - estimate(f, xs)))
    bounds.append((s, err, pi**3 / 24 * np.max(np.abs(c3))))
    assert err < bounds[-1][2]

# power-law distribution: ratio of the two kernel averages
for n_test in (0.1, 0.3, 0.6):
    top = quad(lambda v: 0.5 * np.exp(n_test * v) / np.cosh(v), -60, 60,
               points=[0], limit=300)[0]
    low = quad(lambda v: 0.5 * np.exp(n_test * v) / np.cosh(v)**2, -60, 60,
               points=[0], limit=300)[0]
    assert abs(top / low - np.tan(pi * n_test / 2) / n_test) < 1e-6

# ---- worked example: rough typical Al2O3 on n-InGaAs ----
T_OX, K_OX, MASS, BARRIER = 6.0, 8.0, 0.23, 2.2
TAU0, N0, LAM, C_SEMI = 1e-10, 6e19, 1.0, 2.5
TEMP, V_OX, F_BREAK = 300.0, 1.2, 8.0
R_OHM, DIAM_UM, G_LEAK, E_CAPTURE = 5.0, 100.0, 1e-7, 0.1
EPS = sc.epsilon_0 * K_OX * 1e9 * 100           # uF/cm2 times nm
UNIT = sc.e * 1e-7 * 1e6                        # uF/cm2/nm per (1/cm3/eV)
two_kappa = 2e-9 * np.sqrt(2 * MASS * sc.m_e * BARRIER * sc.e) / sc.hbar
n_exp = 1 / (two_kappa * LAM)
kT = sc.k * TEMP / sc.e


def energy_average(s):
    """ln(1+is)/(is), written so that small s keeps its accuracy."""
    return (np.arctan(s) - 0.5j * np.log1p(s * s)) / s


def fermi_integrand(e, s):
    f = 1 / (1 + np.exp(e))
    return f * (1 - f) / (1 + 1j * s * f)


for s in (0.3, 3.0, 30.0):
    re = quad(lambda e: fermi_integrand(e, s).real, -40, 40, limit=300)[0]
    im = quad(lambda e: fermi_integrand(e, s).imag, -40, 40, limit=300)[0]
    assert abs(re + 1j * im - energy_average(s)) < 1e-7


def trap_density(z, w):
    """Complex trap capacitance per area and per nm of depth."""
    tau = TAU0 * np.exp(two_kappa * z)
    return UNIT * N0 * np.exp(-z / LAM) * energy_average(w * tau)


def parallel(x):
    z = np.linspace(0, T_OX, 4001)
    w = np.exp(np.atleast_1d(x))[:, None]
    return simpson(trap_density(z, w), x=z, axis=-1)


def terminal(x, depth=T_OX, steps=600):
    """Gate capacitance; traps present from the interface to 'depth'."""
    w = np.exp(np.atleast_1d(x))
    c = C_SEMI + 0j * w
    h = depth / steps
    for j in range(steps):
        z = j * h
        d0 = trap_density(z, w)
        d1 = trap_density(z + h / 2, w)
        d2 = trap_density(z + h, w)
        k1 = d0 - c * c / EPS
        k2 = d1 - (c + h / 2 * k1)**2 / EPS
        k3 = d1 - (c + h / 2 * k2)**2 / EPS
        k4 = d2 - (c + h * k3)**2 / EPS
        c = c + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return 1 / (1 / c + (T_OX - depth) / EPS)


freqs = np.array([1e3, 1e4, 1e5, 1e6])
xf = np.log(2 * pi * freqs)
par, par_est = parallel(xf), estimate(parallel, xf)
ter, ter_est = terminal(xf), estimate(terminal, xf)
par_ratio, ter_ratio = par_est / -par.imag, ter_est / -ter.imag
law_ratio = (pi * n_exp / 2) / np.tan(pi * n_exp / 2)
assert np.all(np.abs(par_ratio - law_ratio) < 5e-3)
assert np.all(np.abs(ter_ratio - 1) < 0.05)
closed = (UNIT * N0 / two_kappa * (np.exp(xf) * TAU0)**n_exp / (1 + n_exp)
          * (pi / 2) / np.cos(pi * n_exp / 2))
assert np.all(np.abs(closed / -par.imag - 1) < 0.01)

# nodal capacitance network as a check of the depth equation, at 100 kHz
m = 1000
hz = T_OX / m
zz = np.linspace(0, T_OX, m + 1)
shunt = trap_density(zz, np.exp(xf[2])) * hz
shunt[0] /= 2
shunt[-1] /= 2
link = EPS / hz
diag = shunt + 2 * link
diag[0] = shunt[0] + link + C_SEMI
mat = np.diag(diag[:-1]) - link * (np.eye(m, k=1) + np.eye(m, k=-1))
rhs = np.zeros(m, complex)
rhs[-1] = link
phi = np.linalg.solve(mat, rhs)
network = link * (1 - phi[-1]) + shunt[-1]
assert abs(network.real / ter[2].real - 1) < 1e-3
assert abs(network.imag / ter[2].imag - 1) < 1e-3

# exact logarithmic Kramers-Kronig integral on the terminal capacitance
xg = np.arange(-38, 48, 0.05)
slope = CubicSpline(xg, terminal(xg).real).derivative()


def kk_terminal(x):
    def integrand(u):
        return kernel(u) * (slope(x + u) + slope(x - u))
    a = quad(integrand, 0, 1, limit=200, epsabs=1e-9)[0]
    b = quad(integrand, 1, 30, limit=200, epsabs=1e-9)[0]
    return -(a + b) / pi


kk_ter = np.array([kk_terminal(x) for x in xf])
assert np.all(np.abs(kk_ter / -ter.imag - 1) < 1e-3)

# trap density read from the slope, against the true one at probed depth
z_probe = (1 - np.log(np.exp(xf) * TAU0)) / two_kappa
n_true = N0 * np.exp(-z_probe / LAM)
n_par = two_kappa * par_est * 2 / pi / UNIT
n_ter = two_kappa * ter_est * 2 / pi / UNIT
assert np.all(np.abs(n_par / n_true - 1) < 0.03)

# ---- sizes of neglected effects ----
r_area = R_OHM * pi * (DIAM_UM * 1e-4 / 2)**2   # ohm cm2


def with_resistance(x):
    c = terminal(x)
    return c / (1 + 1j * np.exp(x) * r_area * c * 1e-6)


res_loss = -with_resistance(xf).imag
res_est = estimate(with_resistance, xf)
x_rc = np.array([-np.log(r_area * ter[3].real * 1e-6)])
rc_ratio = (estimate(with_resistance, x_rc)
            / -with_resistance(x_rc).imag)[0]
assert rc_ratio > 1.3
leak_loss = G_LEAK * 1e6 / np.exp(xf[0])
half = terminal(xf[:1], depth=T_OX / 2)
deep_change = half.imag[0] / ter.imag[0] - 1
f_half = 1 / (2 * pi * TAU0 * np.exp(two_kappa * T_OX / 2))
field = V_OX / T_OX                             # V/nm


def tilted_exponent(z):
    return two_kappa * quad(lambda y: np.sqrt(1 - field * y / BARRIER),
                            0, z)[0]


target = two_kappa * z_probe[2]
z_tilt = brentq(lambda z: tilted_exponent(z) - target, 0.1, 5)
kappa_drop = 1 - np.sqrt(1 - field * z_tilt / BARRIER)
spread = target * kT / (2 * BARRIER)
z_shift = E_CAPTURE / kT / two_kappa
two_decade = (pi / 2) * (ter[1].real - ter[3].real) / (2 * np.log(10))

# ---- printed numbers ----
print(f"KK integral, two traps: {kk_loss:.6f}; direct {direct_loss:.6f}")
print(f"kernel area {area:.6f}, second moment {second:.6f}")
print(f"prefactor: ln {pi/2:.4f}, log10 {pi/2/np.log(10):.4f}")
print("Gaussian: sigma (e-folds), estimate/true loss at peak, 2-term law")
for s, r in zip(sigmas, ratios):
    law = f"{1 + pi**2/12/s**2:.4f}" if s else "none"
    print(f"  {s:2d}  {r:.4f}  {law}")
print(f"single trap, w tau = 0.1: estimate/true {wing:.4f}")
print("sigma, largest error, rigorous bound (total strength = 1)")
for s, e, b in bounds:
    print(f"  {s}  {e:.4f}  {b:.4f}")
print(f"oxide {T_OX} nm, permittivity {K_OX}, mass {MASS} m_e")
print(f"barrier {BARRIER} eV, tau0 {TAU0:.1e} s, T {TEMP:.0f} K")
print(f"N0 {N0:.1e} /cm3/eV, decay length {LAM} nm")
print(f"C_semiconductor {C_SEMI} uF/cm2, C_oxide {EPS/T_OX:.4f} uF/cm2")
print(f"2 kappa {two_kappa:.4f} /nm, exponent n {n_exp:.4f}")
print(f"power-law estimate/true {law_ratio:.4f}")
print("parallel traps: f (Hz), C, G/w, estimate (uF/cm2), ratio")
for i, f in enumerate(freqs):
    print(f"  {f:.0e} {par[i].real:.5f} {-par[i].imag:.5f}"
          f" {par_est[i]:.5f} {par_ratio[i]:.4f}")
print("gate terminal: f (Hz), C, G/w, KK, estimate (uF/cm2), ratio")
for i, f in enumerate(freqs):
    print(f"  {f:.0e} {ter[i].real:.5f} {-ter[i].imag:.6f}"
          f" {kk_ter[i]:.6f} {ter_est[i]:.6f} {ter_ratio[i]:.4f}")
print("f (Hz), depth (nm), N true, from parallel, from gate (/cm3/eV)")
for i, f in enumerate(freqs):
    print(f"  {f:.0e} {z_probe[i]:.3f} {n_true[i]:.3e}"
          f" {n_par[i]:.3e} {n_ter[i]:.3e}")
print(f"100 kHz, C at 10 kHz and 1 MHz only: {two_decade:.6f} uF/cm2")
print(f"series R {R_OHM} ohm, dot {DIAM_UM:.0f} um: {r_area:.3e} ohm cm2")
print(f"  1 MHz G/w {res_loss[3]:.6f}, estimate {res_est[3]:.6f} uF/cm2")
print(f"  estimate/true near w R C = 1: {rc_ratio:.4f}")
print(f"leakage {G_LEAK:.0e} S/cm2: G/w at 1 kHz +{leak_loss:.2e} uF/cm2")
print(f"field {10*field:.2f} MV/cm; rough breakdown {F_BREAK:.0f} MV/cm")
print(f"tilt, 100 kHz: depth {z_tilt:.3f} nm, kappa -{100*kappa_drop:.2f} %")
print(f"no traps past mid-film: G/w at 1 kHz {100*deep_change:+.3f} %")
print(f"mid-film trap frequency {f_half:.3f} Hz")
print(f"kT {1000*kT:.2f} meV: change of ln tau at 100 kHz {spread:.4f}")
print(f"capture barrier {E_CAPTURE} eV: depth shift {z_shift:.3f} nm")
print("verified")
```

It prints:

```
KK integral, two traps: 0.628289; direct 0.628289
kernel area 4.934802, second moment 8.117424
prefactor: ln 1.5708, log10 0.6822
Gaussian: sigma (e-folds), estimate/true loss at peak, 2-term law
   0  1.5707  none
   1  1.2835  1.8225
   2  1.1303  1.2056
   3  1.0712  1.0914
   4  1.0440  1.0514
   6  1.0212  1.0228
  12  1.0056  1.0057
single trap, w tau = 0.1: estimate/true 0.3111
sigma, largest error, rigorous bound (total strength = 1)
  0  0.2854  1.2791
  1  0.1051  0.2343
  3  0.0133  0.0168
oxide 6.0 nm, permittivity 8.0, mass 0.23 m_e
barrier 2.2 eV, tau0 1.0e-10 s, T 300 K
N0 6.0e+19 /cm3/eV, decay length 1.0 nm
C_semiconductor 2.5 uF/cm2, C_oxide 1.1806 uF/cm2
2 kappa 7.2886 /nm, exponent n 0.1372
power-law estimate/true 0.9845
parallel traps: f (Hz), C, G/w, estimate (uF/cm2), ratio
  1e+03 0.84122 0.02629 0.02588 0.9845
  1e+04 0.79660 0.03606 0.03550 0.9845
  1e+05 0.73541 0.04945 0.04868 0.9846
  1e+06 0.65149 0.06777 0.06677 0.9852
gate terminal: f (Hz), C, G/w, KK, estimate (uF/cm2), ratio
  1e+03 0.91625 0.006265 0.006265 0.006241 0.9961
  1e+04 0.90629 0.007414 0.007414 0.007384 0.9959
  1e+05 0.89451 0.008759 0.008759 0.008720 0.9956
  1e+06 0.88060 0.010355 0.010355 0.010303 0.9950
f (Hz), depth (nm), N true, from parallel, from gate (/cm3/eV)
  1e+03 2.096 7.373e+18 7.495e+18 1.807e+18
  1e+04 1.781 1.011e+19 1.028e+19 2.139e+18
  1e+05 1.465 1.387e+19 1.410e+19 2.525e+18
  1e+06 1.149 1.902e+19 1.934e+19 2.984e+18
100 kHz, C at 10 kHz and 1 MHz only: 0.008761 uF/cm2
series R 5.0 ohm, dot 100 um: 3.927e-04 ohm cm2
  1 MHz G/w 0.012268, estimate 0.010392 uF/cm2
  estimate/true near w R C = 1: 1.5406
leakage 1e-07 S/cm2: G/w at 1 kHz +1.59e-05 uF/cm2
field 2.00 MV/cm; rough breakdown 8 MV/cm
tilt, 100 kHz: depth 1.518 nm, kappa -7.16 %
no traps past mid-film: G/w at 1 kHz -0.157 %
mid-film trap frequency 0.508 Hz
kT 25.85 meV: change of ln tau at 100 kHz 0.0627
capture barrier 0.1 eV: depth shift 0.531 nm
verified
```
